\section*{Evanescent electron charge outside a metal with a finite step barrier}

\section{One wave at the step}

Q: The electrons of a gate metal lack the energy to enter the oxide. Why should there be any charge outside the metal?

A: A bound on energy doesn't force the wave function to vanish. Take the simplest model: the metal fills $z<0$ with potential energy zero, and a constant barrier $V_0$ fills $z>0$. The electrons are noninteracting, have one mass $m$ on both sides, and fill all states up to the Fermi energy $E_F$ at zero temperature. I measure $E_F$ from the band bottom and write
\begin{equation}
V_0=E_F+\phi,\qquad \phi>0,\qquad
k_F^2=\frac{2mE_F}{\hbar^2},\qquad k_0^2=\frac{2mV_0}{\hbar^2}.
\end{equation}
Motion parallel to the surface separates off. A wave with normal wave number $k>0$ is
\begin{equation}
\psi=\begin{cases}e^{ikz}+re^{-ikz}, & z<0,\\ te^{-\kappa z}, & z>0.\end{cases}
\end{equation}
The normal energy is the same on both sides, $\hbar^2k^2/2m=V_0-\hbar^2\kappa^2/2m$, so $\kappa^2=k_0^2-k^2$. Continuity of $\psi$ and $\psi'$ at $z=0$ gives
\begin{equation}
1+r=t,\qquad ik(1-r)=-\kappa t .
\end{equation}
The second equation is $1-r=i\kappa t/k$. Adding the first removes $r$:
\begin{equation}
2=t\left(1+\frac{i\kappa}{k}\right),\qquad
t=\frac{2k}{k+i\kappa},\qquad
|t|^2=\frac{4k^2}{k^2+\kappa^2}=\frac{4k^2}{k_0^2}.
\end{equation}
Each wave therefore has a density $|t|^2e^{-2\kappa z}$ outside, although it carries no current there.

Q: Your wave isn't normalized. How do you count such states without losing a factor of two?

A: Put a hard wall far away at $z=-L$. Since $r=t-1=(k-i\kappa)/(k+i\kappa)$ has modulus one, write $r=e^{i\eta}$. Then
\begin{equation}
e^{ikz}+re^{-ikz}=2e^{i\eta/2}\cos(kz-\eta/2).
\end{equation}
The squared modulus averages to 2, so the norm is $2L$ for large $L$. The wall allows wave numbers spaced by $\pi/L$. Hence
\begin{equation}
\sum_k\frac{|\psi|^2}{2L}\longrightarrow
\int_0\frac{L\,dk}{\pi}\frac{|\psi|^2}{2L}
=\int_0\frac{dk}{2\pi}|\psi|^2 .
\end{equation}
No waves arriving from the oxide need be added: every occupied state has normal energy below $E_F<V_0$ and must decay there.

\section{Filling the states}

Q: How many electrons share the same $k$?

A: Their parallel wave vectors lie in a disc of area $\pi(k_F^2-k^2)$. With two spins, the number per surface area is
\begin{equation}
2\,\frac{\pi(k_F^2-k^2)}{(2\pi)^2}=\frac{k_F^2-k^2}{2\pi}.
\end{equation}
The density outside follows by multiplying the three factors:
\begin{align}
n(z)&=\int_0^{k_F}\frac{dk}{2\pi}\,\frac{k_F^2-k^2}{2\pi}\,
\frac{4k^2}{k_0^2}e^{-2\kappa z}\nonumber\\
&=\frac{1}{\pi^2k_0^2}\int_0^{k_F}k^2(k_F^2-k^2)e^{-2\kappa z}\,dk .
\end{align}
At the step the exponential is one, and the integral is $k_F^5(1/3-1/5)=2k_F^5/15$. Dividing by the bulk density $k_F^3/3\pi^2$ gives
\begin{equation}
\frac{n(0)}{n_{\rm bulk}}=\frac{2}{5}\frac{k_F^2}{k_0^2}.
\end{equation}
Integrating over $z>0$ replaces each exponential by $1/2\kappa$. The number of electrons per area outside is
\begin{equation}
N=\frac{1}{2\pi^2k_0^2}\int_0^{k_F}
\frac{k^2(k_F^2-k^2)}{\sqrt{k_0^2-k^2}}\,dk ,
\label{N}
\end{equation}
and the charge per area is $-eN$.

Q: A lower barrier lengthens the tails, but might it not reduce their amplitude?

A: No, both change in the same direction. Fixing $E_F$ fixes $k_F$, and with it the range of integration and the occupation $k_F^2-k^2$. Lowering $\phi$ then lowers $k_0$ alone. The squared amplitude $4k^2/k_0^2$ rises, and so does the length $1/2\kappa$. The integrand of \eqref{N} increases at every $k$ between zero and $k_F$, so $N$ increases. By ``more charge'' I mean a larger magnitude $eN$.

Q: Why insist on fixed Fermi energy?

A: Because a lower barrier with a smaller Fermi energy can hold less charge. The limiting value found below makes this concrete.

\section{A closed form and its slope}

Q: Can the integral be done, so that the size of the effect is visible?

A: Set $k=k_0\sin\tau$. Then $dk=k_0\cos\tau\,d\tau$ and $\kappa=k_0\cos\tau$, so $dk/\kappa=d\tau$. With $s=k_F/k_0=\sin\theta$ and $c=\cos\theta$,
\begin{equation}
N=\frac{1}{2\pi^2}\int_0^\theta
\left(k_F^2\sin^2\tau-k_0^2\sin^4\tau\right)d\tau .
\label{angle}
\end{equation}
The first integral is $\int_0^\theta\sin^2\tau\,d\tau=(\theta-sc)/2$. For the second, use
\begin{equation}
\frac{d}{d\tau}(\sin^3\tau\cos\tau)
=3\sin^2\tau\cos^2\tau-\sin^4\tau
=3\sin^2\tau-4\sin^4\tau .
\end{equation}
Integrating and solving for the fourth power,
\begin{equation}
\int_0^\theta\sin^4\tau\,d\tau
=\frac34\,\frac{\theta-sc}{2}-\frac{s^3c}{4}
=\frac{3\theta-3sc-2s^3c}{8}.
\end{equation}
Insert both and use $k_F^2=k_0^2s^2$:
\begin{align}
N&=\frac{k_0^2}{2\pi^2}\left[\frac{s^2(\theta-sc)}2
-\frac{3\theta-3sc-2s^3c}{8}\right]\nonumber\\
&=\frac{k_0^2}{16\pi^2}
\left[(4s^2-3)\theta+sc(3-2s^2)\right].
\label{closed}
\end{align}

Q: The limit $\theta$ also depends on the barrier. Does the derivative keep a definite sign?

A: Differentiate \eqref{angle} with respect to $u=k_0^2$ at fixed $k_F$. The moving endpoint contributes its integrand times $d\theta/du$, but that integrand is $s^2(k_F^2-us^2)=0$. What remains is
\begin{equation}
\frac{dN}{du}=-\frac1{2\pi^2}\int_0^\theta\sin^4\tau\,d\tau .
\end{equation}
Since $du/d\phi=2m/\hbar^2$ at fixed $E_F$,
\begin{equation}
\left.\frac{dN}{d\phi}\right|_{E_F}
=-\frac{m}{8\pi^2\hbar^2}
\left(3\theta-3sc-2s^3c\right)<0 .
\label{slope}
\end{equation}
The bracket is eight times the integral of a positive function. As $\phi$ falls, $\theta$ grows and the slope steepens: equal reductions of the barrier add progressively more charge.

Q: At zero barrier the wave at the Fermi energy doesn't decay. Doesn't $N$ diverge?

A: No. Its decay length diverges, but only as $(k_F^2-k^2)^{-1/2}$, which is integrable. The number of electrons with that $k$ also vanishes, as $k_F^2-k^2$, so the integrand of \eqref{N} even goes to zero there. For $\phi\to0$ we have $s=1$, $c=0$, $\theta=\pi/2$, and \eqref{closed} gives
\begin{equation}
N\to\frac{k_F^2}{16\pi^2}\,\frac{\pi}{2}=\frac{k_F^2}{32\pi}.
\end{equation}
This is an upper limit at given $E_F$, and it is proportional to $E_F$. In the opposite limit $k_0\gg k_F$, replace $\kappa$ by $k_0$ in \eqref{N}:
\begin{equation}
N\simeq\frac{1}{2\pi^2k_0^3}\,\frac{2k_F^5}{15}
=\frac{k_F^5}{15\pi^2k_0^3}.
\end{equation}
The charge then vanishes as $V_0^{-3/2}$: one power of $V_0$ comes from the squared amplitude and half a power from the tail length.

\section{Numbers for two oxide barriers}

Q: What does this amount to in a gate stack?

A: Take a free-electron gate with $E_F=8.0$ eV and work function 4.5 eV. Subtracting rough oxide affinities of 0.9 and 2.0 eV gives barriers of 3.6 eV, roughly silicon dioxide, and 2.5 eV, roughly hafnium dioxide. Here $k_F=14.491\ \mathrm{nm^{-1}}$.

For 3.6 eV, $V_0=11.6$ eV and $s^2=8.0/11.6=0.6897$. Thus $k_0=17.449\ \mathrm{nm^{-1}}$, $\theta=0.9799$ and $sc=0.4626$. Equation \eqref{closed} becomes
\begin{align}
N&=\frac{(17.449)^2}{16\pi^2}
\left[-0.2414(0.9799)+0.4626(1.6207)\right]\nonumber\\
&\simeq1.928\times0.513\simeq0.99\ \mathrm{nm^{-2}} .
\end{align}
For 2.5 eV, the same steps with $k_0=16.601\ \mathrm{nm^{-1}}$ and $\theta=1.0611$ give $N\simeq1.19\ \mathrm{nm^{-2}}$. The charge magnitudes are 15.9 and 19.0 $\mu$C/cm$^2$.

The ratio of the two $N$ is 1.198. The factor $1/k_0^2$ supplies $11.6/10.5=1.105$; the longer tails supply the remaining 1.084. The slopes are $-0.152$ and $-0.209\ \mathrm{nm^{-2}\,eV^{-1}}$. Over 1.1 eV they would give gains of 0.167 and 0.230 nm$^{-2}$, and the actual gain, 0.196 nm$^{-2}$, lies between them, as the steepening slope requires.

The zero-barrier limit at this Fermi energy is 2.09 nm$^{-2}$. At $E_F=2$ eV it would be a quarter of that, 0.52 nm$^{-2}$, which is below the 0.99 nm$^{-2}$ found here with a 3.6 eV barrier. That is why the Fermi energy must be held fixed.

Q: Could an error in the state counting survive all this algebra?

A: A count that avoids the scattering waves is to diagonalize a finite box, with 20 nm of metal, 2 nm of barrier and a 0.005 nm grid, and add the outside probabilities of the occupied states. It gives 0.9906 and 1.1866 nm$^{-2}$, against 0.9896 and 1.1855 from \eqref{closed}. The differences are about 0.1 percent of $N$. This tests the counting and normalization of the normal motion; the factor $(k_F^2-k^2)/2\pi$ for the parallel directions is common to both calculations.

Q: How far out does the charge sit?

A: Since $\int_0^\infty ze^{-2\kappa z}dz=1/4\kappa^2$, the mean depth is the average of $1/2\kappa$ weighted by each wave's outside charge. It is 0.0355 nm for the higher barrier and 0.0388 nm for the lower. Both are shorter than $1/2\kappa$ at $k=k_F$, which is 0.051 and 0.062 nm, because waves with smaller $k$ decay faster. These depths are well below an atomic spacing, a warning about using a smooth, sharp-edged barrier for a real interface.

\section{Barriers that are not flat}

Q: A real barrier has a shape. Does the conclusion depend on the rectangle?

A: It survives under a stated condition. Let $E_z$ be the normal energy and $K(z)=2m[V(z)-E_z]/\hbar^2$, so that $\psi''=K\psi$. Define $q=-\psi'/\psi$ for the decaying solution, taken without nodes outside. Then
\begin{equation}
q'=-\frac{\psi''}{\psi}+\frac{\psi'^2}{\psi^2}=q^2-K .
\end{equation}
Compare two barriers with $K_1\le K_2$, both above $E_F$ far away. The difference $d=q_2-q_1$ obeys $d'=(q_1+q_2)d-(K_2-K_1)$. Its solution without a growing part is
\begin{equation}
d(z)=\int_z^\infty\!(K_2-K_1)
\exp\!\left[-\int_z^{z'}(q_1+q_2)\,dy\right]dz'\ge0 .
\end{equation}
For the lower barrier, $q$ is nowhere larger than for the higher one. Matching at the step replaces $\kappa$ by $q(0)$, so each wave leaves outside
\begin{equation}
\frac{4k^2}{k^2+q(0)^2}\int_0^\infty
\exp\!\left[-2\int_0^zq\,dy\right]dz .
\end{equation}
If $q_1(0)\ge0$, both factors are at least as large for the lower barrier. A potential that dips below $E_z$ near the metal can threaten this condition.

Q: The escaped electrons also repel one another. Might that cancel the gain?

A: For an estimate, place the compensating positive charge at $z=0$. An electron's potential energy then rises outward by a total of $e^2N\langle z\rangle/\varepsilon_0\varepsilon$, where $\langle z\rangle$ is the mean depth and $\varepsilon$ the relative optical permittivity. With rough values of 2.1 and 4.0 for the two oxides, the rises are 0.30 and 0.21 eV. The optical value leaves out the response of the ions, which would screen this static charge further and reduce the rise. One pass with this potential changes $N$ to 0.96 and 1.16 nm$^{-2}$, so the order remains in this arrangement. Compensating charge deeper in the metal would leave the rise across $z>0$ unchanged for the same tail, but would add a further rise inside the metal, which the estimates here do not include.

The comparison above also gives a bound. The added potential nowhere exceeds its full rise, so $N$ cannot fall below its value for a flat barrier raised by that amount: 0.945 and 1.143 nm$^{-2}$. Self-consistency within this arrangement can only thin the tail relative to the bare step, which reduces the rise, so the bounds hold there too.

Q: And the image attraction?

A: That is much less gentle. Replace the step by
\begin{equation}
V(z)=V_0-\frac{a}{z+a/V_0},\qquad
a=\frac{e^2}{16\pi\varepsilon_0\varepsilon},
\end{equation}
which starts at zero at the metal. The results become 1.95 nm$^{-2}$ for the 3.6 eV barrier and 1.90 nm$^{-2}$ for the 2.5 eV barrier. The order has reversed slightly.

This doesn't contradict the theorem, because the two permittivities differ. At fixed $\varepsilon$,
\begin{equation}
\frac{\partial V}{\partial V_0}
=1-\left(\frac{a/V_0}{z+a/V_0}\right)^2\ge0 ,
\end{equation}
so lowering $V_0$ lowers the whole curve. In the 2.5 eV case, $q(0)$ was positive for all 60 sampled values of $k$, so with $\varepsilon=4.0$ for both, the higher barrier would hold less than 1.90 nm$^{-2}$. Its 1.95 nm$^{-2}$ is due to the stronger image attraction at $\varepsilon=2.1$. The classical image form is not reliable at such small depths; these numbers measure sensitivity.

\section{Different masses and real gates}

Q: Suppose the electrons have a smaller mass in the oxide. Does that only stretch the tails?

A: It also changes the matching. Let the barrier mass be $\mu m$. Conserving the total energy and the parallel wave number $k_\parallel$ gives
\begin{equation}
\frac{\hbar^2(k^2+k_\parallel^2)}{2m}
=V_0+\frac{\hbar^2(k_\parallel^2-\kappa^2)}{2\mu m},
\end{equation}
and hence $\kappa^2=\mu(k_0^2-k^2-k_\parallel^2)+k_\parallel^2$. I take the common rule that $\psi$ and $\psi'$ divided by the mass are continuous. It conserves the current but is not the only rule that does. With it, $\kappa$ in the matching is replaced by $\kappa/\mu$:
\begin{equation}
|t|^2=\frac{4k^2}{k^2+\kappa^2/\mu^2},\qquad
\frac{\kappa^2}{\mu^2}=\frac{k_0^2-k^2-k_\parallel^2}{\mu}
+\frac{k_\parallel^2}{\mu^2}.
\end{equation}
At fixed $\mu$, a lower barrier still reduces $\kappa$ for every occupied state, so $N$ still rises. A smaller $\mu$, however, lengthens the tail while reducing its amplitude.

With a common mass of $0.2m$ or $0.4m$, the 2.5 eV barrier holds 1.18 or 1.19 times the charge of the 3.6 eV barrier. With rough separate masses, $0.4m$ for the silicon-dioxide-like oxide and $0.2m$ for the hafnium-dioxide-like one, the values are 0.54 and 0.33 nm$^{-2}$, a ratio of 0.62. The lower barrier now holds less charge: the loss of amplitude caused by its smaller mass outweighs both the longer tail and the lower barrier. The sizes depend on the matching rule. Continuity of $\psi/\sqrt{m}$ and $\psi'/\sqrt{m}$, with the local mass on each side, also conserves the current and gives 0.79 and 0.63 nm$^{-2}$, a ratio of 0.80. These are also band-edge masses, used here several eV below the edge.

Q: Then what may an engineer conclude about a titanium nitride gate?

A: The work function and barriers are in the rough range for a midgap nitride gate on these oxides. The 8 eV free-electron band is a model choice; the nitride's $d$ electrons and the atomic structure of the interface are absent. The oxide's valence band is absent too. With gaps of roughly 9 and 5.8 eV, its edge would lie 2.6 and 4.7 eV above the bottom of the metal band for the 3.6 and 2.5 eV barriers. Metal states with total energy below that edge need not decay in the oxide, yet in the simple step they supply about 5 and 24 percent of $N$. The states above the edge are affected too. In a real gap the decay constant typically peaks somewhere inside the gap and falls again towards the valence band, whereas here it keeps growing as the energy drops. Most of $N$ comes from states below midgap, so their tails are uncertain. Real stacks also break the equal-mass and flat-barrier assumptions. Relative to the simple step, the separate masses lower $N$ by 46 and 72 percent with the first matching rule (21 and 47 percent with the second), while the image potential raises it by 97 and 60 percent, in the order 3.6 and 2.5 eV. Taken one at a time, these changes give values from 0.33 to 1.95 nm$^{-2}$. I haven't combined them, so the model gives neither a reliable charge for a real stack nor a ranking of the two oxides.

With the potential inside the metal held fixed, other effects are small. A field of 5 MV/cm, already in the breakdown range of hafnium dioxide and directed so that it pulls electrons into the oxide, lowers the barrier away from the metal and raises $N$ by 0.4 to 0.5 percent. This leaves out the electrons that such a field brings to the gate surface: about 0.11 and 0.55 nm$^{-2}$ for rough static permittivities of 3.9 and 20. How many of them lie beyond the step requires a self-consistent calculation, so the change of $N$ in a real gate may be much larger. Heating to 400 K at fixed chemical potential changes the evanescent part by about 0.02 percent. For a 2 nm oxide, the fraction of the tail beyond its far side is below $10^{-8}$, even with the smaller masses. The numerical output lists the separate values.

Q: Can I at least convert the extra charge into a shift of the effective work function?

A: Not from $N$ alone. Without an applied field the interface is neutral overall, and the electrons outside are balanced by positive charge whose position this calculation doesn't determine. The work-function shift depends on the first moment of the whole charge distribution, including the metal side and the oxide's response. What has been shown is narrower: at fixed Fermi energy and fixed masses, lowering a flat barrier puts more electrons beyond the step.

\section*{Computed results}
\begin{verbatim}
Fermi energy 8.0 eV; metal work function 4.5 eV
kF 14.491 1/nm; bulk density 102.76 1/nm^3
oxide field 5.0 MV/cm; T 400 K; thickness 2.0 nm
zero-barrier limit of N 2.0887 1/nm^2
[SiO2-like] barrier 3.6 eV; V0 11.6 eV; affinity 0.9 eV
  k0 17.449 1/nm; s 0.8305; theta 0.9799 rad
  kappa at EF 9.721 1/nm
  N 0.9896 1/nm^2; charge size 15.85 uC/cm^2
  N from box diagonalization 0.9906 1/nm^2
  n(0)/n_bulk 0.2759; mean depth 0.0355 nm
  dN/dphi -0.1519 1/(nm^2 eV)
  mass ratio 0.4: N 0.5362 1/nm^2
  optical permittivity 2.1; with image potential N 1.9487 1/nm^2
  tail potential rise 0.303 eV; one-pass N 0.9625 1/nm^2
  lower bound on N with tail potential 0.9454 1/nm^2
  relative change by field 4.04e-03; by temperature 1.69e-04
  fraction beyond oxide: m 3.8e-20; oxide mass 1.2e-13
[HfO2-like] barrier 2.5 eV; V0 10.5 eV; affinity 2.0 eV
  k0 16.601 1/nm; s 0.8729; theta 1.0611 rad
  kappa at EF 8.100 1/nm
  N 1.1855 1/nm^2; charge size 18.99 uC/cm^2
  N from box diagonalization 1.1866 1/nm^2
  n(0)/n_bulk 0.3048; mean depth 0.0388 nm
  dN/dphi -0.2088 1/(nm^2 eV)
  mass ratio 0.2: N 0.3319 1/nm^2
  optical permittivity 4.0; with image potential N 1.8981 1/nm^2
  tail potential rise 0.208 eV; one-pass N 1.1596 1/nm^2
  lower bound on N with tail potential 1.1434 1/nm^2
  relative change by field 5.22e-03; by temperature 1.87e-04
  fraction beyond oxide: m 1.9e-17; oxide mass 4.3e-09
barrier 3.6 to 2.5 eV, same mass m:
  gain in N 0.1959 1/nm^2; in charge size 3.14 uC/cm^2
  ratio of N, low to high barrier 1.1979
  same ratio with common oxide mass 0.2 m: 1.1814
  same ratio with common oxide mass 0.4 m: 1.1921
  same ratio with each oxide's own mass: 0.6191
\end{verbatim}
